\section*{Oxide-to-Silicon Etch Selectivity from Square-Root Yields with Unequal Thresholds}

\section{Definitions and conventions}

A fluorocarbon plasma removes silicon dioxide and silicon with the help of energetic ions. Let ions of a single energy $E$ strike both surfaces at normal incidence with the same flux $\Gamma$ (ions per area and time). The subscript $o$ denotes oxide and $s$ silicon. The yield $Y_o$ is the number of SiO$_2$ units removed per ion, and $Y_s$ is the number of silicon atoms removed per ion. Both are taken to follow the square-root law
\begin{equation}
Y_i(E)=\begin{cases}A_i\left(\sqrt{E}-\sqrt{E_i}\right), & E>E_i,\\ 0, & E\le E_i,\end{cases}
\qquad i=o,s,
\label{law}
\end{equation}
with constant slopes $A_i>0$ and constant thresholds obeying $0<E_o<E_s$. Energies are in eV, so the slopes are in eV$^{-1/2}$. The word slope means slope against $\sqrt E$. Against $E$ itself the slope is $dY_i/dE=A_i/(2\sqrt E)$. It varies with energy, but at a common energy above both thresholds the ratio of the two slopes is still $A_o/A_s$.

An engineer measures depths, not particles. In a time $dt$ the ions remove $\Gamma Y_i\,dt$ units per area. If the solid holds $n_i$ units per volume, a layer of thickness $dz$ contains $n_i\,dz$ units per area. Equating the two gives the depth rate
\begin{equation}
R_i=\frac{dz}{dt}=\frac{\Gamma Y_i}{n_i}.
\label{rate}
\end{equation}
The selectivity is the ratio of depth rates. The common flux cancels:
\begin{equation}
S=\frac{R_o}{R_s}=\nu\,\frac{Y_o}{Y_s},\qquad \nu=\frac{n_s}{n_o}.
\label{S}
\end{equation}

This ratio has a finite value when $E>E_s$. Between the thresholds oxide is etched and silicon is not, so the denominator vanishes. Below $E_o$ neither is etched and the ratio is undefined. The divergence at $E_s$ is therefore one-sided, approached from above.

With
\begin{equation}
K=\nu\,\frac{A_o}{A_s},
\end{equation}
the result to be derived is this: for $E>E_s$, $S$ diverges as $E\to E_s$, decreases strictly as $E$ grows, and tends to $K$ from above. For the ratio of yields the limit is the bare slope ratio $A_o/A_s$; for depths it carries the density factor $\nu$.

\section{First derivation: the explicit law}

Put $x=\sqrt E$, $x_i=\sqrt{E_i}$ and $\Delta=x_s-x_o$. Since $E_s>E_o$, $\Delta>0$. For $x>x_s$ both yields are given by the upper line of \eqref{law}. Writing $x-x_o=(x-x_s)+\Delta$ in the numerator,
\begin{equation}
S=\nu\frac{A_o(x-x_o)}{A_s(x-x_s)}
=K\,\frac{(x-x_s)+\Delta}{x-x_s}
=K\left[1+\frac{\Delta}{x-x_s}\right].
\label{closed}
\end{equation}
The three parts of the result can be read from this form.

\paragraph{Divergence.} As $x\to x_s$ from above, the fraction grows without bound. To find how fast in energy, use $E-E_s=x^2-x_s^2=(x-x_s)(x+x_s)$ and multiply \eqref{closed} by it:
\begin{equation}
(E-E_s)S=K\left[(E-E_s)+\Delta(x+x_s)\right]\;\longrightarrow\;2K\Delta\sqrt{E_s}.
\label{pole}
\end{equation}
Near threshold $S$ thus behaves as $2K\Delta\sqrt{E_s}/(E-E_s)$, a simple pole.

\paragraph{Monotonic fall.} The chain rule with $dx/dE=1/(2x)$ gives
\begin{equation}
\frac{dS}{dE}=\frac{dS}{dx}\frac{dx}{dE}=-\frac{K\Delta}{2x(x-x_s)^2}<0 .
\end{equation}
Every factor in the fraction is positive, so the sign holds at all $E>E_s$.

\paragraph{Limit.} The second term in \eqref{closed} is positive and vanishes as $x\to\infty$. Hence $S>K$ at every finite energy and $S\to K$. The approach is slow:
\begin{equation}
\sqrt E\,(S-K)=\frac{K\Delta\,x}{x-x_s}=\frac{K\Delta}{1-x_s/x}\;\longrightarrow\;K\Delta ,
\end{equation}
so the excess over the limit dies only as $1/\sqrt E$.

\paragraph{Energy for a required selectivity.} Because $S$ is continuous and falls from infinity to $K$, each target $S>K$ is met at one energy. From \eqref{closed}, $S/K-1=\Delta/(x-x_s)$, and therefore
\begin{equation}
\sqrt E=\sqrt{E_s}+\frac{\Delta}{S/K-1}.
\label{inverse}
\end{equation}
A target at or below $K$ is not met at any finite energy above $E_s$.

\paragraph{Role of the threshold order.} If the thresholds are equal, $\Delta=0$ and $S=K$ throughout. If the order is reversed, $\Delta=-|\Delta|$, and both materials are etched for $x>x_o>x_s$. Then $S=K[1-|\Delta|/(x-x_s)]$. At $x=x_o$ the difference $x_o-x_s$ equals $|\Delta|$, so $S$ starts from zero; its derivative is now positive, and it rises towards $K$ from below. The fall with energy is thus a consequence of the lower oxide threshold. The slopes set the scale $K$ and have no influence on the sign of the trend.

\section{Second derivation: the balance of increments}

The same result follows from one property of the two yields: above $E_s$ their increments stand in a constant ratio. Ask how much extra oxide and silicon are removed when the energy is raised slightly. Above $E_s$ the ratio of the extra depths is
\begin{equation}
M=\nu\,\frac{dY_o/dE}{dY_s/dE}
=\nu\,\frac{A_o/(2\sqrt E)}{A_s/(2\sqrt E)}=K .
\label{marginal}
\end{equation}
Call $M$ the marginal selectivity. It is constant here because both yields grow with the same function of energy.

Write the definition \eqref{S} as $SY_s=\nu Y_o$ and differentiate, with a prime for $d/dE$:
\begin{equation}
S'Y_s+SY_s'=\nu Y_o'=M\,Y_s' .
\end{equation}
Solving for $S'$,
\begin{equation}
S'=(M-S)\,\frac{Y_s'}{Y_s}.
\label{relax}
\end{equation}
The selectivity moves towards the marginal value, as any running average moves towards the value of its newest contributions. With $M=K$ constant, moving all terms to one side gives
\begin{equation}
S'Y_s+(S-K)Y_s'=\frac{d}{dE}\left[(S-K)Y_s\right]=0 .
\end{equation}
The bracket is a constant, which is fixed at the silicon threshold. There $SY_s=\nu Y_o\to\nu Y_o(E_s)$, while $KY_s\to0$. Hence
\begin{equation}
S(E)=K+\frac{\nu Y_o(E_s)}{Y_s(E)} .
\label{lead}
\end{equation}

The quantity $Y_o(E_s)$ is the lead that oxide has gained by the energy at which silicon begins to etch. It is positive because $E_o<E_s$. The silicon yield starts at zero, increases strictly and is unbounded. Dividing a fixed positive lead by such a function gives divergence at $E_s$, strict decrease, and the limit $K$.

To see that \eqref{lead} agrees with \eqref{closed}, insert $Y_o(E_s)=A_o\Delta$ and $Y_s=A_s(x-x_s)$. The last term becomes $\nu A_o\Delta/[A_s(x-x_s)]=K\Delta/(x-x_s)$, as before.

\section{What each derivation assumes}

The first derivation uses the square root itself. In return it gives the strength of the pole, the $1/\sqrt E$ approach to the limit and the inversion \eqref{inverse}.

The second needs less: a silicon yield that rises continuously and strictly from zero at $E_s$, a positive oxide yield there, and a constant marginal selectivity above it. The square root may be replaced by any smooth, strictly increasing function shared by the two materials. Two parts of the result then separate from the rest.

First, the limit $K$ requires an unbounded silicon yield. If the yields level off so that $Y_s\to Y_{\max}$, equation \eqref{lead} gives
\begin{equation}
S\to K+\frac{\nu Y_o(E_s)}{Y_{\max}}>K .
\end{equation}
The divergence and the fall remain, but the lead is never fully diluted.

Second, the simple pole requires a linear onset in energy. If $Y_s\simeq c\,(E-E_s)^p$ near threshold, with $c,p>0$, then $S$ diverges as $(E-E_s)^{-p}$. The square-root law has $p=1$ and $c=A_s/(2\sqrt{E_s})$, which reproduces \eqref{pole}.

Both derivations assume constant thresholds. In this model the effective silicon threshold stands in for the energy lost in the surface film, whose thickness may change with $E$. If $x_s$ depends on $x$ while $x_o$ is fixed, differentiating $S=K(x-x_o)/(x-x_s)$ gives
\begin{align}
\frac{dS}{dx}&=K\,\frac{(x-x_s)-(x-x_o)(1-dx_s/dx)}{(x-x_s)^2}\nonumber\\
&=K\,\frac{-\Delta+(x-x_o)\,dx_s/dx}{(x-x_s)^2}.
\end{align}
A film that thins with energy has $dx_s/dx<0$. At that energy the fall is then steeper than it would be with the threshold held at its current value. It need not be steeper than on the curve for a threshold fixed at its earlier, higher value, because thinning also widens the gap $x-x_s$. The fall reverses if the threshold rises fast enough, $dx_s/dx>\Delta/(x-x_o)$.

\section{Two effects that remove or move the divergence}

\subsection{Spontaneous etching of silicon}

Fluorine atoms can remove silicon without ion impact. Represent this by a constant $Y_0>0$, in silicon atoms per ion, added to $Y_s$. Below $E_s$ the selectivity is now finite, $S=\nu Y_o/Y_0$, and rises with energy once $E>E_o$. Above $E_s$ the increments are unchanged, so $(S-K)(Y_s+Y_0)$ is constant. Its value at $E_s$ is $\nu A_o\Delta-KY_0=K(A_s\Delta-Y_0)$, since $\nu A_o=KA_s$. Therefore
\begin{equation}
S=K\left[1+\frac{A_s\Delta-Y_0}{Y_s+Y_0}\right],\qquad E\ge E_s .
\label{floor}
\end{equation}
For $Y_0<A_s\Delta$ the selectivity falls above $E_s$, and the divergence is replaced by a peak at $E_s$ of height $\nu A_o\Delta/Y_0$. For $Y_0=A_s\Delta$ it is flat at $K$. For larger $Y_0$ it rises towards $K$ from below. Any $Y_0>0$ thus removes the divergence, and the fall above $E_s$ survives only for $Y_0<A_s\Delta$.

\subsection{Spread of ion energies}

An oscillating bias gives ions a range of energies. Take $E=\bar E+(W/2)\cos\phi$, with $\phi$ uniform between $0$ and $\pi$ and full width $W$. Depth rates add over the ions, so the selectivity is $\bar S=\nu\langle Y_o\rangle/\langle Y_s\rangle$, where the brackets average over $\phi$. The difference $Y_o-(A_o/A_s)Y_s$ is zero up to $E_o$, equals $A_o(x-x_o)$ between the thresholds, and equals $A_o\Delta$ above $E_s$. It is never negative, and it is positive for every ion that etches silicon. Hence $\bar S>K$ whenever $\langle Y_s\rangle>0$.

The divergence moves to the mean energy at which the fastest ions reach the silicon threshold, $\bar E=E_s-W/2$. Let $\bar E$ exceed this by a small $\delta$. Near $\phi=0$, $\cos\phi\simeq1-\phi^2/2$, so $E-E_s\simeq\delta-W\phi^2/4$. This is positive for $\phi<\phi_m=2\sqrt{\delta/W}$. With the linear onset of the yield,
\begin{align}
\langle Y_s\rangle&\simeq\frac{A_s}{2\pi\sqrt{E_s}}\int_0^{\phi_m}\left(\delta-\frac{W\phi^2}{4}\right)d\phi\nonumber\\
&=\frac{A_s}{2\pi\sqrt{E_s}}\cdot\frac{2}{3}\,\delta\,\phi_m
=\frac{2A_s\,\delta^{3/2}}{3\pi\sqrt{E_sW}} .
\end{align}
The mean oxide yield stays positive at this point, so $\bar S$ diverges as $\delta^{-3/2}$.

If all ions lie above $E_s$, averaging $\nu Y_o=KY_s+\nu A_o\Delta$ gives $\bar S=K+\nu A_o\Delta/\langle Y_s\rangle$. The square root is concave, so $\langle\sqrt E\rangle<\sqrt{\bar E}$. The mean silicon yield is then below its value at $\bar E$, and the spread raises the selectivity slightly.

\section{Worked example}

Take round model parameters: $E_o=40$ eV, $E_s=80$ eV, $A_o=0.06$ and $A_s=0.04$ eV$^{-1/2}$, and $\Gamma=10^{16}$ cm$^{-2}$\,s$^{-1}$. For singly charged ions this flux is a current density of 1.6 mA/cm$^2$. Rounded mass densities of 2.2 and 2.3 g/cm$^3$ for oxide and silicon (crystalline silicon has 2.33, which would raise $\nu$ and $K$ by about 1.3\%) and molar masses of 60.1 and 28.1 g/mol give $n_o=2.204\times10^{22}$ and $n_s=4.929\times10^{22}$ cm$^{-3}$. Then
\begin{equation}
\nu=\frac{4.929}{2.204}=2.236,\qquad K=2.236\times\frac{0.06}{0.04}=3.354,
\end{equation}
and $\Delta=8.944-6.325\simeq2.62$ eV$^{1/2}$.

At 120 eV, $x=10.954$ eV$^{1/2}$. The yields are $Y_o=0.06\times4.629=0.278$ and $Y_s=0.04\times2.010=0.0804$. The oxide rate is $0.278\times10^{16}/(2.204\times10^{22})=1.26\times10^{-7}$ cm/s, or 76 nm/min. The two derivations give
\begin{align}
S&=3.354\left(1+\frac{2.62}{2.010}\right)=7.73,\\
S&=3.354+\frac{2.236\times0.1572}{0.0804}=7.73,
\end{align}
where $0.1572$ is the oxide yield at 80 eV. At fixed ion flux the model gives:

\begin{center}
\begin{tabular}{rrrr}
$E$ (eV) & $R_o$ (nm/min) & $R_s$ (nm/min) & $S$\\
90 & 52 & 2.6 & 19.5\\
120 & 76 & 9.8 & 7.7\\
200 & 128 & 25 & 5.0\\
300 & 180 & 41 & 4.4\\
500 & 262 & 65 & 4.0
\end{tabular}
\end{center}

Selectivity is bought with oxide rate: going from 300 to 90 eV raises $S$ by a factor of 4.4 and lowers the oxide rate by a factor of 3.5. For $S=10$, equation \eqref{inverse} gives $\sqrt E=8.944+2.62/(10/3.354-1)=10.27$ eV$^{1/2}$, or $E=105$ eV.

The limit is remote. For $S$ to be within 10\% of $K$, $\sqrt E=8.944+2.62/0.1$, so $E=1.2$ keV. Within 1\% the energy is 73 keV. The square-root law describes ion-assisted removal at low energy. The nuclear stopping of F or Ar ions in silicon already grows more slowly than $\sqrt E$ above a few hundred eV, roughly as $E^{0.3}$ near 1.2 keV, so the first of these energies is at or past the edge of the law. At tens of keV, where ions deposit much of their energy well below the surface, the law cannot be trusted at all. The limit is an asymptote of the model, not an operating point.

For spontaneous etching, assume 20 fluorine atoms per ion, each removing a silicon atom through the film with probability $5\times10^{-4}$. Then $Y_0=0.010$, well below the critical $A_s\Delta=0.105$. The divergence becomes a peak of 35 at 80 eV. At 120 eV the selectivity drops from 7.7 to 6.9, and at 300 eV from 4.4 to 4.3.

The energy spread also matters mainly near threshold. With $Y_0=0$ and a mean energy of 80 eV, $\bar S$ is 100 for $W=10$ eV and 17 for $W=60$ eV. At a mean of 120 eV the wider spread gives 7.8 against 7.7 for a single energy, the small rise expected from concavity. Spread of 60 eV and spontaneous etching together give 11 at a mean of 80 eV and 6.9 at 120 eV. The numerical output lists these values with further digits.

\section{The model beside a real etch}

The parameters are meant for the rough regime of oxide etching over silicon in a dense fluorocarbon plasma: ion energies from tens to hundreds of eV, ion currents of order 1 mA/cm$^2$, and oxide rates of order 100 nm/min. Oxygen released from the oxide helps to remove carbon, so the steady film is usually thicker on silicon, and ions lose more energy before reaching the solid. This motivates a higher effective threshold, but a shifted threshold represents only one form of the loss. It follows exactly if the stopping in the film is proportional to $\sqrt E$, for then $d\sqrt E/dz$ is constant and a film of fixed thickness lowers $\sqrt E$ by a fixed amount. If ions lose a fixed energy $L$ in the film, the silicon yield above threshold is instead $A_s(\sqrt{E-L}-\sqrt{E_b})$, where $E_b=E_s-L$ is the threshold of bare silicon. The marginal selectivity is then no longer constant, and for $E_b<E_o$ the selectivity approaches $K$ from below. With $L=60$ eV and the other example parameters unchanged, it drops below $K$ near 290 eV, passes through a shallow minimum, about 3\% below $K$, near 900 eV and then rises towards $K$. The strict fall derived above therefore belongs to the shifted-threshold law, not to every form of film loss. The thresholds, slopes and fluorine probability are chosen values, not measurements for a particular gas or reactor. Real processes break the assumption of a fixed threshold, since film thickness depends on gas mixture, temperature and ion energy. In the model, lowering $E_s$ from 80 to 70 eV with all else fixed reduces $S$ at 120 eV from 7.7 to 6.0, a larger change than the spontaneous etching or the energy spreads chosen in the example produce at that energy. Ion angles, charging in narrow features, the transport of fluorine through the film, which can limit the silicon rate, and net film growth are left out. Net growth can stop the oxide etch at low energy, so the range between the thresholds is a usable window only if the oxide surface stays clear of a thick film.

\section*{Calculated quantities}
\begin{verbatim}
Thresholds: oxide 40 eV, silicon 80 eV
Yield slopes: oxide 0.06, silicon 0.04 eV^-1/2
Ion flux 1.0e+16 cm^-2 s^-1
Ion current density 1.60 mA/cm2
Mass densities: oxide 2.2, silicon 2.3 g/cm3
Molar masses: SiO2 60.1, Si 28.1 g/mol
Number density of SiO2 units 2.204e+22 cm^-3
Number density of Si atoms 4.929e+22 cm^-3
Density ratio n_si/n_ox 2.236 (no unit)
Yield-slope ratio 1.500 (no unit)
Limit K of depth selectivity 3.354 (no unit)
Root thresholds: 6.325, 8.944 eV^1/2
Root-threshold gap D 2.620 eV^1/2
Pole strength 2 K D sqrt(E_si) 157.2 eV
Pole strength from definition 157.2 eV
At 80 eV: oxide yield 0.1572 per ion, rate 42.8 nm/min
Columns: E (eV), oxide yield, Si yield (per ion),
  oxide rate, Si rate (nm/min), yield ratio, selectivity S
    81 0.1605 0.0022   43.7   0.27  72.013  161.02
    90 0.1897 0.0217   51.6   2.64   8.743   19.55
   120 0.2778 0.0804   75.6   9.79   3.455    7.73
   200 0.4691 0.2079  127.7  25.31   2.256    5.04
   300 0.6598 0.3350  179.6  40.78   1.969    4.40
   500 0.9622 0.5367  261.9  65.32   1.793    4.01
Energy for S = 10: 105.4 eV
Energy where S is 10% above K: 1235 eV
Energy where S is 1% above K: 73395 eV
Spread 10 eV: divergence at mean 75 eV
  S at mean 80, 120, 300 eV: 99.87, 7.73, 4.40
Spread 60 eV: divergence at mean 50 eV
  S at mean 80, 120, 300 eV: 17.04, 7.82, 4.40
F-to-ion flux ratio 20 (no unit)
Si removal probability per F atom 5.0e-04
Spontaneous removal Y0 0.010 Si atoms per ion
Critical Y0 = A_si D 0.1048 Si atoms per ion
Peak S with Y0, at 80 eV: 35.1
S with Y0 at 60, 120, 300 eV: 19.07, 6.87, 4.28
S with Y0 and 60 eV spread, mean 80, 120 eV: 11.36, 6.94
S at 120 eV, silicon threshold 70 eV: 6.00
\end{verbatim}
